\section*{Hemispherical heat spreading in silicon: from Foster terms to source radius and heat capacity}

\textbf{Problem.} Heat enters silicon through an isothermal hemispherical surface of radius $a$ centred on the flat, adiabatic face of the crystal. It flows radially to an isothermal hemispherical sink of radius $d$. The conductivity $k$ and the heat capacity per volume $c$ are uniform and constant, and the source stores no heat. The thermal impedance $Z(s)$ is the Laplace transform of the source's temperature rise above the sink divided by that of the heating power, with zero initial temperature rise. It is described by two Foster terms,
\begin{equation}
Z(s)=\frac{R_A}{1+s\tau_A}+\frac{R_B}{1+s\tau_B}.
\label{foster}
\end{equation}
The following data were made for this exercise and rounded as readings are.

\begin{center}
\begin{tabular}{lcc}
term & amplitude (K/W) & time constant ($\mu$s)\\
\hline
$A$ & 53.5 & 1.40\\
$B$ & 44.4 & 15.9
\end{tabular}
\end{center}

The relative standard uncertainties are 1\,\% for each amplitude and 2\,\% for each time constant, and the four errors are independent. The compiled conductivity is $k=130$ W/(m\,K) (Ioffe Institute, temperature not stated); it is held fixed.

The model divides the silicon at an unknown radius $b$ into two shells. Each shell's heat capacity is placed at its inner surface, and its resistance follows towards the sink. Find $a$ and $c$ with their standard uncertainties.

\subsection*{(a) Structure function of the path [5 marks]}

For a one-dimensional path of cross-section $A(x)$, let $R$ and $C$ be the resistance and heat capacity accumulated from the source. Then $dR=dx/(kA)$ and $dC=cA\,dx$, so
\begin{equation}
\frac{dC}{dR}=c\,k\,A^2 .
\end{equation}
With temperature rise $\vartheta$ and heat flow $P$ in the Laplace domain, conduction and energy balance read
\begin{equation}
\frac{d\vartheta}{dR}=-P,\qquad \frac{dP}{dR}=-s\,\frac{dC}{dR}\,\vartheta .
\end{equation}
With $\vartheta=0$ at the sink, $Z=\vartheta/P$ at $R=0$ therefore depends on the path through $C(R)$ and its end point alone.

Here $A=2\pi r^2$. Integration from $a$ to $r$ gives
\begin{equation}
R=\frac{1}{2\pi k}\left(\frac1a-\frac1r\right),\qquad C=\frac{2\pi c}{3}\,(r^3-a^3).
\label{shell}
\end{equation}
Eliminating $r$ gives the structure function
\begin{equation}
C(R)=C_0\,g\!\left(\frac{R}{R_\infty}\right),\qquad g(u)=(1-u)^{-3}-1,
\label{structure}
\end{equation}
\begin{equation}
R_\infty=\frac{1}{2\pi k a},\qquad C_0=\frac{2\pi c a^3}{3}.
\label{scales}
\end{equation}
Replacing $k$ by $\lambda k$, every radius by itself divided by $\lambda$, and $c$ by $\lambda^3c$ changes no $R$ or $C$. The impedance cannot separate these cases, which is why $k$ must be supplied.

\subsection*{(b) Foster terms to Cauer ladder [5 marks]}

Define $S=R_A+R_B$, $M=R_A\tau_B+R_B\tau_A$ and $Q=R_A\tau_B^2+R_B\tau_A^2$. Equation (\ref{foster}) becomes
\begin{equation}
Z=\frac{S+sM}{(1+s\tau_A)(1+s\tau_B)} .
\end{equation}
Splitting off the term of $1/Z$ that grows as $s$ leaves
\begin{equation}
\frac1Z=sC_1+\frac{1+sQ/M}{S+sM},\qquad C_1=\frac{\tau_A\tau_B}{M}.
\end{equation}
Inverting the remainder and splitting off its limit at large $s$ gives $R_1$. One more inversion completes the continued fraction
\begin{equation}
Z=\cfrac{1}{sC_1+\cfrac{1}{R_1+\cfrac{1}{sC_2+1/R_2}}},
\end{equation}
\begin{equation}
R_1=\frac{M^2}{Q},\quad R_2=\frac{R_AR_B(\tau_A-\tau_B)^2}{Q},\quad C_2=\frac{Q}{M R_2}.
\end{equation}
Both capacitances connect their node to the sink temperature, which is the ground of the ladder. The data yield
\begin{center}
\begin{tabular}{lcc}
shell & resistance (K/W) & heat capacity (nJ/K)\\
\hline
1 & 61.2 & 24.4\\
2 & 36.7 & 406
\end{tabular}
\end{center}

\subsection*{(c) Source radius and heat capacity [4 marks]}

By (\ref{shell}), the accumulated pairs $(R_1,C_1)$ and $(S,C_1+C_2)$ lie on the curve (\ref{structure}), at $r=b$ and $r=d$. Put $u_1=R_1/R_\infty$ and $u_2=S/R_\infty$. Dividing the two conditions removes $C_0$:
\begin{equation}
\rho\equiv\frac{C_1+C_2}{C_1}=\frac{g(u_2)}{g(u_1)} .
\label{ratio}
\end{equation}
The logarithmic slope of $g$ is
\begin{equation}
h(u)=\frac{u\,g'(u)}{g(u)}=\frac{3}{v+v^2+v^3},\qquad v=1-u .
\label{slope}
\end{equation}
It increases with $u$. Since $u_2>u_1$, the right side of (\ref{ratio}) increases with $u_2$ at fixed $R_1/S$. It runs from $S/R_1=1.60$ at $u_2\to0$ to infinity at $u_2\to1$. The measured $\rho=17.7$ lies in this range, so there is one root:
\begin{equation}
u_2=0.7999,\qquad R_\infty=\frac{S}{u_2}=122\ \mathrm{K/W}.
\end{equation}
Equation (\ref{scales}) and $C_0=C_1/g(u_1)$ then give
\begin{equation}
a=\frac{1}{2\pi kR_\infty}=10.00\ \mu\mathrm{m},
\end{equation}
\begin{equation}
c=\frac{3C_0}{2\pi a^3}=1.66\ \mathrm{J/(cm^3\,K)} .
\end{equation}
The radii $b=a/(1-u_1)$ and $d=a/(1-u_2)$ are 20.0 and 50.0 $\mu$m.

\subsection*{(d) Propagation of the data errors [6 marks]}

Let $\delta x$ denote the small relative change of $x$, to first order. With $\mu=R_A\tau_B/M$ and $\nu=R_A\tau_B^2/Q$,
\begin{equation}
\delta M=\mu(\delta R_A+\delta\tau_B)+(1-\mu)(\delta R_B+\delta\tau_A),
\end{equation}
\begin{equation}
\delta Q=\nu(\delta R_A+2\delta\tau_B)+(1-\nu)(\delta R_B+2\delta\tau_A).
\end{equation}
The ladder formulas then give
\begin{equation}
\delta R_1=2\delta M-\delta Q,\qquad \delta C_1=\delta\tau_A+\delta\tau_B-\delta M,
\end{equation}
\begin{equation}
\delta C_2=2\delta Q-\delta M-\delta R_A-\delta R_B-\frac{2(\tau_A\delta\tau_A-\tau_B\delta\tau_B)}{\tau_A-\tau_B},
\end{equation}
\begin{equation}
\delta S=\frac{R_A\delta R_A+R_B\delta R_B}{S},\qquad \delta\rho=\frac{C_2}{C_1+C_2}(\delta C_2-\delta C_1).
\end{equation}
Differentiating the logarithm of (\ref{ratio}) with $h_i=h(u_i)$ yields
\begin{equation}
\delta R_\infty=\frac{h_2\,\delta S-h_1\,\delta R_1-\delta\rho}{h_2-h_1}.
\end{equation}
At fixed $k$, the formulas for $a$ and $c$ give
\begin{equation}
\delta a=-\delta R_\infty,\qquad
\delta c=\delta C_1-h_1(\delta R_1-\delta R_\infty)+3\,\delta R_\infty .
\end{equation}
The slopes are $h_1=3.43$ and $h_2=12.1$. The coefficients of the four relative data errors are
\begin{center}
\begin{tabular}{lcccc}
 & $\delta R_A$ & $\delta R_B$ & $\delta\tau_A$ & $\delta\tau_B$\\
\hline
$\delta a$ & -0.311 & -0.689 & -0.036 & 0.036\\
$\delta c$ & -1.919 & 3.919 & 0.742 & 0.258
\end{tabular}
\end{center}

Scaling checks the table. A common factor $\gamma$ in both amplitudes multiplies resistances by $\gamma$ and capacitances by $1/\gamma$. Thus $a\propto\gamma^{-1}$ and $c\propto\gamma^2$, and the amplitude coefficients sum to $-1$ and $2$. A common factor in both time constants multiplies the capacitances alone, so those coefficients sum to $0$ and $1$.

For independent errors, the squares of coefficient times uncertainty add. The relative standard uncertainties are 0.76\,\% for $a$ and 4.6\,\% for $c$. The largest contribution to the latter comes from $R_B$.

\textbf{Answer,} for the model sample:
\begin{equation}
a=(10.00\pm0.08)\ \mu\mathrm{m},
\end{equation}
\begin{equation}
c=(1.66\pm0.08)\ \mathrm{J/(cm^3\,K)} .
\end{equation}
These uncertainties exclude any error of $k$. Since $a\propto k^{-1}$ and $c\propto k^3$ at fixed impedance data, a small relative error $\varepsilon$ in $k$ adds $-\varepsilon$ to $\delta a$ and $3\varepsilon$ to $\delta c$.